# Two excitations in the resonant Tavis-Cummings model and the harmonic ladder: verification in Python

```python
"""Two-excitation levels of the resonant Tavis-Cummings model.

Result under test: for N >= 2 two-level molecules, the symmetric levels are
    2*omega   and   2*omega +- g*sqrt(4N-2),
while N harmonic oscillators with the same coupling give
    2*omega   and   2*omega +- 2*g*sqrt(N).
omega: energy of one photon and of one molecular excitation
g:     coupling of one molecule to the cavity mode
N:     number of molecules
Energies are in millihartree (mEh). The full space is built molecule by
molecule; symmetry is not used to find the levels.
"""
from itertools import combinations, combinations_with_replacement
import numpy as np
from scipy.constants import physical_constants

OMEGA = 80.0
G = 1.0
N_EXAMPLE = 4
MEV = physical_constants["Hartree energy in eV"][0]  # meV per mEh


def build(n_mol, total, harmonic):
    """States (photons, excited molecules) and the full Hamiltonian."""
    choose = combinations_with_replacement if harmonic else combinations
    states = [(total - m, s) for m in range(total + 1)
              for s in choose(range(n_mol), m)]
    index = {state: k for k, state in enumerate(states)}
    ham = np.zeros((len(states), len(states)))
    for k, (photons, excited) in enumerate(states):
        ham[k, k] = OMEGA * photons + OMEGA * len(excited)
        if photons == 0:
            continue
        for i in range(n_mol):
            target = (photons - 1, tuple(sorted(excited + (i,))))
            if target in index:  # absent if a two-level molecule is full
                amp = G * np.sqrt(photons * (excited.count(i) + 1))
                ham[index[target], k] += amp
                ham[k, index[target]] += amp
    return states, ham


def bright_levels(n_mol, total, harmonic):
    """Levels that overlap with the all-photon state.

    Returns energy offsets from total*omega and, for each level, the
    probabilities of total, total-1, ..., 0 photons.
    """
    states, ham = build(n_mol, total, harmonic)
    energy, vectors = np.linalg.eigh(ham)
    photons = np.array([s[0] for s in states])
    cuts = np.where(np.diff(energy) > 1e-7)[0] + 1
    offsets, probs = [], []
    for group in np.split(np.arange(len(energy)), cuts):
        overlap = vectors[0, group]
        weight = overlap @ overlap
        if weight > 1e-10:
            vec = vectors[:, group] @ overlap / np.sqrt(weight)
            offsets.append(energy[group].mean() - total * OMEGA)
            probs.append([np.sum(vec[photons == p]**2)
                          for p in range(total, -1, -1)])
    return np.array(offsets), np.array(probs)


def symmetric_basis(states):
    """Columns: equal-amplitude states with 2, 1 and 0 photons."""
    photons = np.array([s[0] for s in states])
    cols = [(photons == p).astype(float) for p in (2, 1, 0)]
    return np.column_stack([c / np.linalg.norm(c) for c in cols])


def clean(x):
    """Remove the sign of a rounded zero before printing."""
    return round(float(x), 8) + 0.0


results = {}
for n in (2, 3, 4, 7, 10, 40):
    real, p_real = bright_levels(n, 2, False)
    harm, p_harm = bright_levels(n, 2, True)
    results[n] = (real, p_real, harm, p_harm)

    # Level formulas against full diagonalization
    root = np.sqrt(4 * n - 2)
    assert len(real) == 3 and len(harm) == 3
    assert np.allclose(real, [-G * root, 0, G * root], atol=1e-9)
    assert np.allclose(harm, [-2 * G * np.sqrt(n), 0, 2 * G * np.sqrt(n)],
                       atol=1e-9)

    # First rung: the same in both models
    for harmonic in (False, True):
        first, _ = bright_levels(n, 1, harmonic)
        assert np.allclose(first, [-G * np.sqrt(n), G * np.sqrt(n)],
                           atol=1e-9)

    # Closure of the symmetric block and its matrix elements
    states, ham = build(n, 2, False)
    basis = symmetric_basis(states)
    block = basis.T @ ham @ basis
    assert np.allclose(ham @ basis, basis @ block, atol=1e-9)
    assert np.isclose(block[1, 0], G * np.sqrt(2 * n), atol=1e-9)
    assert np.isclose(block[2, 1], G * np.sqrt(2 * (n - 1)), atol=1e-9)
    assert abs(block[2, 0]) < 1e-12

    # Derived eigenvectors inserted into the full Hamiltonian
    middle = np.array([np.sqrt(n - 1), 0, -np.sqrt(n)]) / np.sqrt(2 * n - 1)
    trial = [(0.0, middle)]
    for sign in (-1, 1):
        outer = np.array([np.sqrt(n), sign * np.sqrt(2 * n - 1),
                          np.sqrt(n - 1)]) / root
        trial.append((sign * G * root, outer))
    for offset, coeff in trial:
        vec = basis @ coeff
        assert np.isclose(vec @ vec, 1.0)
        assert np.allclose(ham @ vec, (2 * OMEGA + offset) * vec, atol=1e-9)

    # Mean photon numbers from the diagonalization
    count = np.array([2, 1, 0])
    outer_photons = (4 * n - 1) / (4 * n - 2)
    middle_photons = 2 * (n - 1) / (2 * n - 1)
    assert np.allclose(p_real @ count,
                       [outer_photons, middle_photons, outer_photons],
                       atol=1e-8)
    assert np.allclose(p_harm @ count, 1.0, atol=1e-8)

    # Cause: part of the harmonic coupling goes to doubly excited molecules
    h_states, h_ham = build(n, 2, True)
    one = np.array([s[0] == 1 for s in h_states]) / np.sqrt(n)
    reached = h_ham @ one
    zero_ph = np.array([s[0] == 0 for s in h_states])
    double = np.array([s[0] == 0 and s[1][0] == s[1][1] for s in h_states])
    strength = np.sum(reached[zero_ph]**2)
    fraction = np.sum(reached[double]**2) / strength
    assert np.isclose(strength, 2 * n * G**2)
    assert np.isclose(fraction, 1 / n)
    assert np.isclose(block[2, 1]**2, strength * (1 - fraction))
    if n == N_EXAMPLE:
        example_block, example_fraction = block, fraction
        example_strength = strength

# One molecule: no middle level
single, _ = bright_levels(1, 2, False)
assert len(single) == 2
assert np.allclose(single, [-G * np.sqrt(2), G * np.sqrt(2)], atol=1e-9)

# Large-N law of the shift, including its first correction 1/(8N)
shift_40 = results[40][2][2] - results[40][0][2]
correction = (shift_40 * 2 * np.sqrt(40) / G - 1) * 8 * 40
assert abs(correction - 1) < 0.02  # next term is about 1/(4N) = 0.006

# Worked example
real, p_real, harm, p_harm = results[N_EXAMPLE]
first, _ = bright_levels(N_EXAMPLE, 1, False)
shift = harm[2] - real[2]
upper_step = OMEGA + real[2] - first[1]
lower_step = OMEGA + real[0] - first[0]
assert np.isclose(OMEGA + first[1] - upper_step, shift)
assert np.isclose(lower_step - (OMEGA + first[0]), shift)

print(f"omega = {OMEGA:.1f} mEh, g = {G:.1f} mEh, N = {N_EXAMPLE}")
print(f"1 mEh = {MEV:.4f} meV")
print(f"element <1,S1|H|2,G> = {example_block[1, 0]:.4f} mEh")
print(f"element <0,S2|H|1,S1> = {example_block[2, 1]:.4f} mEh")
print(f"same element, harmonic = {np.sqrt(example_strength):.4f} mEh")
print(f"harmonic weight on doubly excited molecules = "
      f"{example_fraction:.4f}")
print(f"one-excitation offsets = {first[0]:.4f}, {first[1]:.4f} mEh")
for name, k in (("lower", 0), ("middle", 1), ("upper", 2)):
    print(f"{name} level, two-level molecules: offset "
          f"{clean(real[k]):.4f} mEh = {clean(real[k] * MEV):.2f} meV")
    print(f"  total energy {2 * OMEGA + real[k]:.4f} mEh")
    print("  probabilities of 2, 1, 0 photons: "
          + ", ".join(f"{clean(p):.4f}" for p in p_real[k]))
    print(f"  mean photon number {p_real[k] @ np.array([2, 1, 0]):.4f}")
    print(f"  harmonic offset {clean(harm[k]):.4f} mEh = "
          f"{clean(harm[k] * MEV):.2f} meV")
print(f"inward shift delta = {shift:.4f} mEh = {shift * MEV:.2f} meV")
print(f"estimate g/(2 sqrt N) = {G / (2 * np.sqrt(N_EXAMPLE)):.4f} mEh")
print(f"upper ladder: first step {OMEGA + first[1]:.4f} mEh, "
      f"second step {upper_step:.4f} mEh")
print(f"lower ladder: first step {OMEGA + first[0]:.4f} mEh, "
      f"second step {lower_step:.4f} mEh")
print("Upper offsets in mEh: N, two-level, harmonic, delta, g/(2 sqrt N)")
for n in (2, 4, 10, 40):
    r, h = results[n][0][2], results[n][2][2]
    print(f"  {n:3d}  {r:8.4f}  {h:8.4f}  {h - r:7.4f}  "
          f"{G / (2 * np.sqrt(n)):7.4f}")
print("delta / (g sqrt N), no unit: "
      + ", ".join(f"N={n}: "
                  f"{(results[n][2][2] - results[n][0][2]) / (G * n**0.5):.4f}"
                  for n in (2, 4, 10, 40)))
print(f"N = 1 offsets = {single[0]:.4f}, {single[1]:.4f} mEh")
print("success")
```

Output:

```
omega = 80.0 mEh, g = 1.0 mEh, N = 4
1 mEh = 27.2114 meV
element <1,S1|H|2,G> = 2.8284 mEh
element <0,S2|H|1,S1> = 2.4495 mEh
same element, harmonic = 2.8284 mEh
harmonic weight on doubly excited molecules = 0.2500
one-excitation offsets = -2.0000, 2.0000 mEh
lower level, two-level molecules: offset -3.7417 mEh = -101.82 meV
  total energy 156.2583 mEh
  probabilities of 2, 1, 0 photons: 0.2857, 0.5000, 0.2143
  mean photon number 1.0714
  harmonic offset -4.0000 mEh = -108.85 meV
middle level, two-level molecules: offset 0.0000 mEh = 0.00 meV
  total energy 160.0000 mEh
  probabilities of 2, 1, 0 photons: 0.4286, 0.0000, 0.5714
  mean photon number 0.8571
  harmonic offset 0.0000 mEh = 0.00 meV
upper level, two-level molecules: offset 3.7417 mEh = 101.82 meV
  total energy 163.7417 mEh
  probabilities of 2, 1, 0 photons: 0.2857, 0.5000, 0.2143
  mean photon number 1.0714
  harmonic offset 4.0000 mEh = 108.85 meV
inward shift delta = 0.2583 mEh = 7.03 meV
estimate g/(2 sqrt N) = 0.2500 mEh
upper ladder: first step 82.0000 mEh, second step 81.7417 mEh
lower ladder: first step 78.0000 mEh, second step 78.2583 mEh
Upper offsets in mEh: N, two-level, harmonic, delta, g/(2 sqrt N)
    2    2.4495    2.8284   0.3789   0.3536
    4    3.7417    4.0000   0.2583   0.2500
   10    6.1644    6.3246   0.1601   0.1581
   40   12.5698   12.6491   0.0793   0.0791
delta / (g sqrt N), no unit: N=2: 0.2679, N=4: 0.1292, N=10: 0.0506, N=40: 0.0125
N = 1 offsets = -1.4142, 1.4142 mEh
success
```
